# How Reversible Wall Adsorption Slows a Purge Front in a Tube: verification in Python

```python
# RESULT UNDER TEST: in a tube of radius a with mean gas speed U, a wall that
# holds surface density K*c in equilibrium with gas concentration c slows a
# purge front to V = U/(1+k), k = 2K/a.  The front spreads with coefficient
#   E = D/(1+k) + (1+6k+11k^2) a^2 U^2/(48 D (1+k)^3) + k U^2/(kd (1+k)^3),
# D = gas diffusion coefficient, kd = desorption rate.  SI units inside.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc
from scipy import constants as const

kB, eV, h = const.k, const.e, const.h
torr = const.torr

# Rough typical values: water trace in nitrogen, hot-wall deposition tube
a, L, U = 0.02, 1.0, 5.0             # radius, length (m), mean speed (m/s)
T, P = 400.0, 1.0 * torr             # temperature, total pressure
D = 0.03                             # diffusion coefficient (m^2/s)
viscosity = 2.2e-5                   # Pa s
mass = 18.0 * const.atomic_mass      # water
mass_carrier = 28.0 * const.atomic_mass
depth, freq = 0.68 * eV, 3.0e12      # adsorption well depth, frequency (Hz)
site_density = 1.0e19                # wall sites per m^2
p_trace, p_dose = 1e-4 * torr, 0.1 * torr
carrier_diameter = 3.7e-10
site_spread = 0.05 * eV              # standard deviation of site energies
low_sticking = 0.01


def impingement_speed(temp):
    return np.sqrt(kB * temp / (2 * np.pi * mass))


def wall_length(temp):
    """Equilibrium constant K for a harmonic well whose potential depends
    only on distance from the wall; travel along the wall is neglected."""
    return impingement_speed(temp) * np.exp(depth / (kB * temp)) / freq


def spreading_parts(K, kd):
    k = 2 * K / a
    return np.array([D / (1 + k),
                     (1 + 6*k + 11*k*k) * (a*U)**2 / (48 * D * (1 + k)**3),
                     k * U**2 / (kd * (1 + k)**3)])


def radial_operator(nr, K, kd):
    """Finite-volume radial diffusion plus wall exchange.
    Last unknown is (surface density)/K."""
    faces = np.linspace(0, a, nr + 1)
    dr = a / nr
    ring = np.diff(faces**2)
    u = 2 * U * (1 - (faces[1:]**2 + faces[:-1]**2) / (2 * a * a))
    R = np.zeros((nr + 1, nr + 1))
    for i in range(nr - 1):
        g = 2 * faces[i + 1] * D / dr
        R[i, i] -= g / ring[i]
        R[i, i + 1] += g / ring[i]
        R[i + 1, i + 1] -= g / ring[i + 1]
        R[i + 1, i] += g / ring[i + 1]
    ka = K * kd
    transfer = ka / (1 + ka * dr / (2 * D))
    R[-2, -2] -= 2 * a * transfer / ring[-1]
    R[-2, -1] += 2 * a * transfer / ring[-1]
    R[-1, -2] += transfer / K
    R[-1, -1] -= transfer / K
    speed = np.append(u, 0.0)
    diffusion = np.append(np.full(nr, D), 0.0)
    weight = np.append(ring / a**2, 2 * K / a)
    return R, speed, diffusion, weight


K = wall_length(T)
k = 2 * K / a
V = U / (1 + k)
kd_fast = impingement_speed(T) / K
kd_slow = low_sticking * kd_fast
parts = spreading_parts(K, kd_fast)
E = parts.sum()
E_slow = spreading_parts(K, kd_slow).sum()

# Test: K from the excess amount held in the well, by quadrature
omega = 2 * np.pi * freq
z_edge = np.sqrt(2 * depth / mass) / omega
K_well = 2 * z_edge * quad(
    lambda y: np.expm1(depth * (1 - y * y) / (kB * T)), 0, 1)[0]
assert abs(K_well / K - 1) < 1e-5

# Test: speed and spreading from growth rates of exp(s x + rate t)
max_err_V = max_err_E = 0.0
for factor in (0.1, 1.0, 5.0):
    for sticking in (1.0, low_sticking):
        Kt = factor * K
        kdt = sticking * impingement_speed(T) / Kt
        R, sp_u, sp_D, _ = radial_operator(100, Kt, kdt)
        s = 0.5
        rate = [np.linalg.eigvals(R - q*np.diag(sp_u) + q*q*np.diag(sp_D))
                .real.max() for q in (s, -s)]
        V_num = (rate[1] - rate[0]) / (2 * s)
        E_num = (rate[1] + rate[0]) / (2 * s * s)
        max_err_V = max(max_err_V, abs(V_num * (1 + 2*Kt/a) / U - 1))
        max_err_E = max(max_err_E, abs(E_num / spreading_parts(Kt, kdt).sum() - 1))
assert max_err_V < 1e-3
assert max_err_E < 3e-3


def simulate(kd, t_end, dt=1e-3, nr=10, dx=0.005, left=-0.6, right=3.4):
    """Purge of an initially filled half x>0; returns times and profiles."""
    R, u, diff, weight = radial_operator(nr, K, kd)
    nx = int(round((right - left) / dx))
    x = left + (np.arange(nx) + 0.5) * dx
    one = np.ones(nx - 1)
    first = sp.diags([-one, one], [-1, 1]) / (2 * dx)
    second = sp.diags([one, -2 * np.ones(nx), one], [-1, 0, 1]) / dx**2
    A = (sp.kron(sp.eye(nx), sp.csr_matrix(R)) - sp.kron(first, sp.diags(u))
         + sp.kron(second, sp.diags(diff))).tocsc()
    source = np.zeros((nx, nr + 1))
    source[-1] = -u / (2 * dx) + diff / dx**2     # filled gas beyond the end
    source = source.ravel()
    solver = splu((sp.eye(A.shape[0]) - 0.5 * dt * A).tocsc())
    y = np.repeat((x > 0).astype(float), nr + 1)
    for _ in range(4):                            # damp the initial jump
        y = solver.solve(y + 0.5 * dt * source)
    times, total, gas = [], [], []
    t = 2 * dt
    while True:
        field = y.reshape(nx, nr + 1)
        times.append(t)
        total.append(field @ weight / weight.sum())
        gas.append(field[:, :-1] @ weight[:-1])
        if t > t_end - 0.5 * dt:
            break
        y = solver.solve(y + 0.5 * dt * (A @ y) + dt * source)
        t += dt
    edges = left + np.arange(nx + 1) * dx
    return np.array(times), x, edges, np.array(total), np.array(gas)


def front_moments(profile, edges):
    p = np.diff(np.concatenate(([0.0], profile, [1.0])))
    mean = p @ edges
    return mean, p @ (edges - mean)**2


def half_height(profile, x):
    j = int(np.argmax(profile > 0.5))
    return x[j-1] + (0.5 - profile[j-1]) * (x[j] - x[j-1]) / (profile[j] - profile[j-1])


# Test: time-dependent purge, fast and slow exchange
results = []
for kd, E_formula, t_end in ((kd_fast, E, 1.1), (kd_slow, E_slow, 0.6)):
    times, x, edges, total, gas = simulate(kd, t_end)
    early, i1, i2 = [int(np.argmin(abs(times - q))) for q in (0.02, 0.3, 0.6)]
    X_early = front_moments(total[early], edges)[0]
    var1 = front_moments(total[i1], edges)[1]
    var2 = front_moments(total[i2], edges)[1]
    span = times[i2] - times[i1]
    V_half = (half_height(gas[i2], x) - half_height(gas[i1], x)) / span
    E_sim = (var2 - var1) / (2 * span)
    assert abs(X_early / (V * times[early]) - 1) < 1e-3
    assert abs(V_half / V - 1) < 0.02
    assert abs(E_sim / E_formula - 1) < 0.04      # ten radial cells
    results.append((V_half, E_sim))
    if kd == kd_fast:
        outlet = np.array([np.interp(L, x, g) for g in gas])
        j = int(np.argmax(outlet < 0.01))
        assert j > 0
        t_purge_sim = times[j-1] + (outlet[j-1] - 0.01) / (
            outlet[j-1] - outlet[j]) * (times[j] - times[j-1])


def purge_time(speed, spread):
    return brentq(lambda t: 0.5 * erfc((speed*t - L) / np.sqrt(4*spread*t))
                  - 0.01, L / speed, 20 * L / speed)


t_purge = purge_time(V, E)
t_bare = purge_time(U, D + (a * U)**2 / (48 * D))
assert abs(t_purge / t_purge_sim - 1) < 0.04

# Test: saturating (Langmuir) wall, equilibrium transport, scaled U=L=1
g_trace = K * p_trace / (kB * T) / site_density
g_dose = K * p_dose / (kB * T) / site_density


def level_speed(g):
    return 1 / (1 + k / (1 + g)**2)


n_cells = 2000
step_x = 1 / n_cells
centres = (np.arange(n_cells) + 0.5) * step_x
g = np.full(n_cells, g_dose)
stored = g + k * g / (1 + g)
n_steps = int(round(0.8 / (0.9 * step_x)))
for _ in range(n_steps):
    stored -= 0.9 * np.diff(np.concatenate(([0.0], g)))
    B = 1 + k - stored
    g = 0.5 * (-B + np.sqrt(B * B + 4 * stored))
t_scaled = n_steps * 0.9 * step_x
for level in (1.0, 3.0):
    assert abs(np.interp(level, g, centres) - level_speed(level)*t_scaled) < 0.015

# Sizes of neglected effects
pressure_drop = 8 * viscosity * U * L / a**2
free_path = kB * T / (np.sqrt(2) * np.pi * carrier_diameter**2 * P)
reynolds = mass_carrier * P / (kB * T) * U * 2 * a / viscosity
entrance = 0.06 * reynolds * 2 * a
spread_ratio = quad(lambda q: np.exp(-q*q/2 + q*site_spread/(kB*T))
                    / np.sqrt(2*np.pi), -12, 12)[0]
assert abs(spread_ratio / np.exp(0.5*(site_spread/(kB*T))**2) - 1) < 1e-6
alpha = omega * np.sqrt(mass / (2 * depth))
K_morse = quad(lambda q: np.expm1(-depth * ((1 - np.exp(-q))**2 - 1) / (kB*T)),
               -1.5, 40, points=[0, 1, 3], limit=300)[0] / alpha
quantum = h * freq / (kB * T)
quantum_ratio = quantum * np.exp(-(np.arange(2000) + 0.5) * quantum).sum()
k_cool = 2 * wall_length(T - 10) / a

print(f"Tube radius a = {a*100:.1f} cm")
print(f"Tube length L = {L*100:.0f} cm")
print(f"Mean gas speed U = {U*100:.0f} cm/s")
print(f"Temperature = {T:.0f} K")
print(f"Total pressure = {P/torr:.1f} Torr")
print(f"Diffusion coefficient D = {D*1e4:.0f} cm2/s")
print(f"Carrier viscosity = {viscosity:.1e} Pa s")
print(f"Well depth = {depth/eV:.2f} eV")
print(f"Well frequency = {freq:.1e} Hz")
print(f"Thermal energy kB*T = {kB*T/eV:.5f} eV")
print(f"Impingement speed = {impingement_speed(T)*100:.0f} cm/s")
print(f"Wall constant K = {K*100:.3f} cm = {K*1e10:.3e} angstrom")
print(f"Retention k = 2K/a = {k:.3f}")
print(f"Front speed V = {V*100:.1f} cm/s")
print(f"Arrival time without adsorption L/U = {L/U:.3f} s")
print(f"Arrival time with adsorption L/V = {L/V:.3f} s")
print(f"Desorption rate, sticking 1 = {kd_fast:.0f} 1/s")
print(f"Radial diffusion time a^2/D = {a*a/D:.4f} s")
print(f"Spreading, axial diffusion part = {parts[0]*1e4:.1f} cm2/s")
print(f"Spreading, flow-profile part = {parts[1]*1e4:.1f} cm2/s")
print(f"Spreading, desorption part = {parts[2]*1e4:.2f} cm2/s")
print(f"Spreading coefficient E = {E*1e4:.1f} cm2/s")
print(f"Front width at arrival sqrt(2EL/V) = {np.sqrt(2*E*L/V)*100:.1f} cm")
print(f"Time to 1% at outlet, formula = {t_purge:.3f} s")
print(f"Time to 1% at outlet, simulation = {t_purge_sim:.3f} s")
print(f"Time to 1% without adsorption, formula = {t_bare:.3f} s")
print(f"Simulated half-height speed, sticking 1 = {results[0][0]*100:.1f} cm/s")
print(f"Simulated spreading, sticking 1 = {results[0][1]*1e4:.1f} cm2/s")
print(f"Low sticking value = {low_sticking:.2f}")
print(f"Simulated half-height speed, low sticking = {results[1][0]*100:.1f} cm/s")
print(f"Spreading at low sticking, formula = {E_slow*1e4:.1f} cm2/s")
print(f"Spreading at low sticking, simulation = {results[1][1]*1e4:.1f} cm2/s")
print(f"Largest relative error of V, eigenvalue test = {max_err_V:.1e}")
print(f"Largest relative error of E, eigenvalue test = {max_err_E:.1e}")
print(f"Wall site density = {site_density*1e-4:.1e} 1/cm2")
print(f"Trace pressure = {p_trace/torr:.1e} Torr")
print(f"Wall coverage at trace pressure = {g_trace/(1+g_trace):.4f}")
print(f"Langmuir level speed at trace = {level_speed(g_trace)*U*100:.1f} cm/s")
print(f"Dose pressure = {p_dose/torr:.1f} Torr")
print(f"Wall coverage at dose pressure = {g_dose/(1+g_dose):.3f}")
print(f"Langmuir level speed at dose = {level_speed(g_dose)*U*100:.0f} cm/s")
print(f"Site-energy standard deviation = {site_spread/eV:.2f} eV")
print(f"Factor on K from site-energy spread = {spread_ratio:.2f}")
print(f"Retention k with wall 10 K cooler = {k_cool:.2f}")
print(f"Front speed with wall 10 K cooler = {U/(1+k_cool)*100:.1f} cm/s")
print(f"Pressure drop / total pressure = {pressure_drop/P:.4f}")
print(f"Carrier molecular diameter = {carrier_diameter*1e10:.1f} angstrom")
print(f"Mean free path / radius = {free_path/a:.5f}")
print(f"Relative slip correction 4*path/radius = {4*free_path/a:.4f}")
print(f"Reynolds number = {reynolds:.1f}")
print(f"Flow entrance length, large-Re rule (an underestimate here) = {entrance*100:.1f} cm")
print(f"K of Morse well / K of harmonic well = {K_morse/K:.3f}")
print(f"Quantum K / classical K, harmonic well = {quantum_ratio:.4f}")
print("success")
```

Running it gives:

```
Tube radius a = 2.0 cm
Tube length L = 100 cm
Mean gas speed U = 500 cm/s
Temperature = 400 K
Total pressure = 1.0 Torr
Diffusion coefficient D = 300 cm2/s
Carrier viscosity = 2.2e-05 Pa s
Well depth = 0.68 eV
Well frequency = 3.0e+12 Hz
Thermal energy kB*T = 0.03447 eV
Impingement speed = 17148 cm/s
Wall constant K = 2.112 cm = 2.112e+08 angstrom
Retention k = 2K/a = 2.112
Front speed V = 160.7 cm/s
Arrival time without adsorption L/U = 0.200 s
Arrival time with adsorption L/V = 0.622 s
Desorption rate, sticking 1 = 8119 1/s
Radial diffusion time a^2/D = 0.0133 s
Spreading, axial diffusion part = 96.4 cm2/s
Spreading, flow-profile part = 144.6 cm2/s
Spreading, desorption part = 2.16 cm2/s
Spreading coefficient E = 243.1 cm2/s
Front width at arrival sqrt(2EL/V) = 17.4 cm
Time to 1% at outlet, formula = 0.930 s
Time to 1% at outlet, simulation = 0.909 s
Time to 1% without adsorption, formula = 0.265 s
Simulated half-height speed, sticking 1 = 160.7 cm/s
Simulated spreading, sticking 1 = 242.5 cm2/s
Low sticking value = 0.01
Simulated half-height speed, low sticking = 160.6 cm/s
Spreading at low sticking, formula = 456.7 cm2/s
Spreading at low sticking, simulation = 456.1 cm2/s
Largest relative error of V, eigenvalue test = 4.4e-04
Largest relative error of E, eigenvalue test = 3.7e-04
Wall site density = 1.0e+15 1/cm2
Trace pressure = 1.0e-04 Torr
Wall coverage at trace pressure = 0.0051
Langmuir level speed at trace = 161.8 cm/s
Dose pressure = 0.1 Torr
Wall coverage at dose pressure = 0.836
Langmuir level speed at dose = 473 cm/s
Site-energy standard deviation = 0.05 eV
Factor on K from site-energy spread = 2.86
Retention k with wall 10 K cooler = 3.46
Front speed with wall 10 K cooler = 112.1 cm/s
Pressure drop / total pressure = 0.0165
Carrier molecular diameter = 3.7 angstrom
Mean free path / radius = 0.00341
Relative slip correction 4*path/radius = 0.0136
Reynolds number = 10.2
Flow entrance length, large-Re rule (an underestimate here) = 2.4 cm
K of Morse well / K of harmonic well = 1.028
Quantum K / classical K, harmonic well = 0.9946
success
```
